# How a dipole-silent mode borrows oscillator strength from a polar mode

**Question**

I am stuck on an exercise about lattice modes in a ferroelectric oxide. A polar mode and a dipole-silent mode have squared frequencies 4 and 9, with mixing element 2, and I have to show that the upper hybrid acquires about 11 percent of the oscillator strength.

Perturbation theory gives me an admixture \(2/(9-4)=0.4\), hence a strength of \(0.4^2\), or 16 percent. Is the stated answer wrong, or my method? I am also unsure whether "oscillator strength" means the contribution to the permittivity. And if the second mode is silent by symmetry, why may it mix with a polar mode at all?

**Answer**

The stated answer is right. Your estimate is the first term of an expansion in a ratio that is not small here. The 2×2 problem can be solved in closed form, but the conventions must be fixed first, because the percentage depends on them.

**What the numbers mean**

Let \(Q\) be the polar coordinate and \(R\) the silent one, both mass-weighted so that the kinetic energy is \(\tfrac12\dot Q^2+\tfrac12\dot R^2\). The potential energy is

\[
V=\tfrac12 AQ^2+\tfrac12 BR^2+CQR,\qquad A=4,\quad B=9,\quad C=2 .
\]

All three coefficients are squared frequencies in one common unit; \(C\) is not itself a frequency. The dipole is \(p=ZQ\), with no term in \(R\): that is what "dipole-silent" means here. In a field \(E\) the energy gains \(-ZQE\), and the equations of motion are

\[
\ddot Q=-AQ-CR+ZE,\qquad \ddot R=-CQ-BR .
\]

I neglect damping for now and take \(E\) to be the macroscopic field in the crystal, which is the situation of transverse modes. The oscillator strength of a normal mode is the square of its dipole per unit normal coordinate.

**Why mixing is allowed**

If a symmetry of the actual crystal puts \(Q\) and \(R\) in different symmetry classes, then \(C=0\) and nothing is borrowed. Mixing becomes possible when a third distortion \(S\) is frozen in and removes that symmetry. A trilinear energy \(hQRS\) then acts as a bilinear one with \(C=hS\). This treats \(S\) as rigid. If \(Q\) and \(R\) have nonzero rest values, as in a polar state, the same term also couples the vibration of \(S\) to them, and the two-mode picture holds only where that coupling is weak.

A straight chain of ions whose pattern repeats after every four shows this explicitly. All displacements are along the chain. The fourth ion is bonded to the first ion of the next group, which moves like the first of its own, so the four bonds can be counted as on a ring; I call the model a ring only in this sense. Let the ions have unit mass and charges \(+,-,+,-\), and let a bond with extension \(d\) have energy \(\tfrac12 d^2+\tfrac16cd^3\). Its stiffness is the second derivative, \(1+cd\). The normalized patterns

\[
\mathbf q=\tfrac12(1,-1,1,-1),\qquad \mathbf r=\tfrac1{\sqrt2}(0,1,0,-1)
\]

are polar and silent respectively: in \(\mathbf r\) two equal charges move in opposite directions, so the dipoles cancel. Now let constant forces shift the rest positions of the other two ions, so that the displacements at rest are \((s,0,-s,0)\). Constant forces do not alter the second derivatives of the energy, and the vibrations take place about these new positions. The four bond extensions, going round the ring, are \(-s,-s,s,s\). The bond extensions of \(\mathbf q\) are \(-1,1,-1,1\), and those of \(\mathbf r\) are \((1,-1,-1,1)/\sqrt2\). The mixing element is the sum over bonds of stiffness times the product of the two extensions:

\[
C=\tfrac1{\sqrt2}\left[-2(1-cs)+2(1+cs)\right]=2\sqrt2\,cs .
\]

It vanishes in the undistorted ring and grows linearly with the frozen distortion. For \(c=1\), numerical second derivatives of the ring energy give 0.2828 at \(s=0.1\) and 0.5657 at \(s=0.2\), as this formula requires.

**Frequencies of the hybrids**

Set \(E=0\) and let both coordinates vary as \(e^{-i\omega t}\). With \(\lambda=\omega^2\),

\[
(A-\lambda)Q+CR=0,\qquad CQ+(B-\lambda)R=0 .
\]

A nonzero solution requires a vanishing determinant, \((A-\lambda)(B-\lambda)-C^2=0\), or

\[
\lambda^2-(A+B)\lambda+AB-C^2=0 .
\]

The discriminant is \((A+B)^2-4AB+4C^2=(B-A)^2+4C^2\). Define \(\Delta=B-A\) and \(\rho=\sqrt{\Delta^2+4C^2}\). Then

\[
\lambda_\pm=\frac{A+B\pm\rho}{2}=\frac{13\pm\sqrt{41}}2 ,
\]

which gives \(\lambda_-=3.2984\) and \(\lambda_+=9.7016\). Their sum is 13, and their product is \((169-41)/4=32=AB-C^2\), as it must be. Both are positive because \(AB>C^2\). If \(C^2\) exceeded \(AB\), the assumed structure would be unstable and the question of strengths would lose its meaning.

**Strength of the upper hybrid**

The first row of the mode equations gives, for the upper hybrid,

\[
\frac RQ=\frac{\lambda_+-A}{C}=\frac{5.7016}{2}=2.851 .
\]

The motion is mostly silent, with some polar motion in phase with it. For \(C>0\) this in-phase motion costs coupling energy, which is why it belongs to the higher frequency.

For a normalized mode, \(Q^2+R^2=1\). Its dipole is \(ZQ\), so its strength is \(Z^2Q^2\). The unmixed polar mode has strength \(Z^2\), and the upper hybrid therefore has the share

\[
f_+=Q^2=\frac{1}{1+(R/Q)^2}=\frac{C^2}{C^2+(\lambda_+-A)^2}.
\]

To simplify, use \(\lambda_+-A=(\Delta+\rho)/2\) and multiply numerator and denominator by 4:

\[
f_+=\frac{4C^2}{4C^2+(\rho+\Delta)^2}.
\]

Since \(4C^2=\rho^2-\Delta^2=(\rho-\Delta)(\rho+\Delta)\), the denominator equals \((\rho+\Delta)[(\rho-\Delta)+(\rho+\Delta)]=2\rho(\rho+\Delta)\). The factor \(\rho+\Delta\) cancels, leaving

\[
f_+=\frac{\rho-\Delta}{2\rho}
=\frac12\left[1-\frac{B-A}{\sqrt{(B-A)^2+4C^2}}\right].
\]

With the given numbers,

\[
f_+=\frac12\left(1-\frac5{6.40312}\right)=0.1096 ,
\]

which is the 11 percent you were asked for. The two normalized modes are orthogonal, so the squares of their \(Q\) components add to one. The lower hybrid therefore keeps \(f_-=0.8904\). Mixing redistributes the strength and creates none.

**Where 16 percent comes from**

For \(2|C|\ll\Delta\), expand the root: \(\rho\approx\Delta+2C^2/\Delta\). Then \(\rho-\Delta\approx2C^2/\Delta\), and dividing by \(2\rho\approx2\Delta\) gives

\[
f_+\approx\frac{C^2}{(B-A)^2}.
\]

This is your formula. Here \(2C/\Delta=0.8\), which is too large for the leading term. You also left the perturbed state unnormalized, but normalizing it would give \(0.16/1.16=0.138\), still too high. The remaining error is in the admixture itself: mixing pushes the levels apart, so the ratio \(Q/R\) in the upper hybrid is \(1/2.851=0.351\) instead of 0.4.

In the opposite limit, \(A=B\), the formula gives one half for any nonzero \(C\). While the polar mode is the lower one, the upper hybrid has less than half of the strength. If the order of the bare modes is reversed, \(\Delta\) is negative and the upper hybrid has more than half. The ring at \(s=0.2\) is such a case: its diagonal elements are 4 for the polar pattern and 2 for the silent one, and its top mode carries 93.5 percent.

**Strength in this sense is not permittivity**

To find the response, expand the motion in the two normal modes. The field drives each in proportion to its dipole, and each returns a dipole by the same factor, so

\[
\chi(\omega)\propto\frac{f_-}{\lambda_--\omega^2}+\frac{f_+}{\lambda_+-\omega^2}.
\]

For vanishing damping, the imaginary part of \(1/(\lambda-\omega^2)\) is \(\pi\delta(\omega^2-\lambda)\). Since \(\omega\,d\omega=\tfrac12d(\omega^2)\), the integral of \(\omega\,\mathrm{Im}\,\chi\) over a peak is proportional to \(\pi f/2\). That area measures the oscillator strength as defined here. The static response instead weights each mode by \(f/\lambda\), which favours the low frequency. Usage differs: infrared phonon work often calls the dimensionless contribution of a mode to the static permittivity its oscillator strength. In that convention the upper hybrid has about 4 percent, as computed below, and the area under \(\mathrm{Im}\,\chi\) without the factor \(\omega\) gives about 7 percent. The 11 percent of the exercise belongs to the squared-dipole convention.

The static sum also follows from force balance. The second equation of motion gives \(R=-CQ/B\), and inserting this in the first gives \((A-C^2/B)Q=ZE\). Hence

\[
\frac{f_-}{\lambda_-}+\frac{f_+}{\lambda_+}=\frac{B}{AB-C^2}=\frac9{32},
\]

compared with \(1/A=1/4\) without mixing. The silent coordinate relaxes and softens the polar one, so the static response rises by 12.5 percent at unchanged total strength.

**An example with units**

Let the unit of squared frequency be \((100\ \mathrm{cm^{-1}})^2\). The bare modes then lie at 200 and 300 cm⁻¹, and the hybrids at

\[
100\sqrt{3.2984}=181.6\ \mathrm{cm^{-1}},\qquad
100\sqrt{9.7016}=311.5\ \mathrm{cm^{-1}},
\]

or 22.52 and 38.62 meV. To set the scale of the permittivity, let \(N\) be the number of polar oscillators per volume and define \(\Omega^2=NZ^2/\varepsilon_0\). I choose \(\Omega=800\) cm⁻¹, so \(\Omega^2=64\) in the same unit. The hybrids contribute

\[
\frac{64\times0.8904}{3.2984}=17.28,\qquad
\frac{64\times0.1096}{9.7016}=0.723 .
\]

Together they give 18.0, against \(64/4=16\) without mixing. The upper hybrid has 11 percent of the strength but only 4.0 percent of the static mode response. With an electronic permittivity of 5, the total is 23.

**Which assumptions matter**

The most delicate assumption is that \(R\) has no dipole of its own. Let its direct dipole be \(\eta Z\). The dipole of the upper hybrid is then \(Z(Q+\eta R)\), and the total strength is \(Z^2(1+\eta^2)\). The share becomes

\[
f_+=\frac{(0.331+0.944\,\eta)^2}{1+\eta^2},
\]

where 0.331 and 0.944 are the square roots of 0.1096 and 0.8904. For \(\eta=0.1\) this is 17.9 percent, and for \(\eta=-0.1\) it is 5.5 percent. The change is large because amplitudes interfere before they are squared. The signs refer to \(C>0\); reversing the definition of \(R\) reverses both \(C\) and \(\eta\) and changes nothing physical.

Damping affects how the share is read from a spectrum. Give both modes the same damping of 20 cm⁻¹ and count the area under \(\omega\,\mathrm{Im}\,\chi\) above 250 cm⁻¹. The result is 18.3 percent, although the mode share is still 11.0 percent. The upper line can only lose weight across that edge, so the excess comes from the wing of the strong lower line. With a damping of 0.2 cm⁻¹ the same window gives 11.03 percent. These areas refer to \(\omega\,\mathrm{Im}\,\chi\), not to the absorption coefficient: with \(\Omega=800\) cm⁻¹ the refractive index varies strongly across the bands, and roughly half of the area under the absorption coefficient lies above 250 cm⁻¹ for either damping. With equal damping the spectrum is exactly a sum of two oscillators, so a fit with two oscillators recovers the share where a cut at a fixed frequency does not. If \(Q\) and \(R\) are damped unequally, the damping couples the hybrids and such a fit is only approximate: for dampings of 5 and 40 cm⁻¹ it is off by up to about two percentage points, depending on which coordinate is damped more and on which quantity is fitted.

Temperature does not enter the linear equations above, but anharmonicity can shift their coefficients. If the polar mode softens by an assumed 10 cm⁻¹, with \(B\) and \(C\) held fixed, then \(A=1.9^2=3.61\). The gap \(B-A\) widens and the share falls to 9.8 percent.

A capacitor field also changes \(A\). To estimate this, replace the polar part of the energy by a double well,

\[
V=-\tfrac12wQ^2+\tfrac14bQ^4+CQR+\tfrac12BR^2 ,
\]

with \(B\) and \(C\) held fixed. Let \(Q_s\) be the spontaneous value of \(Q\), \(s=Q/Q_s\) and \(\kappa=bQ_s^2\). Static balance gives \(R=-CQ/B\), and at zero field \(-w+\kappa-C^2/B=0\). The polar curvature is

\[
A(s)=-w+3\kappa s^2 .
\]

Requiring \(A(1)=4\) gives \(2\kappa+C^2/B=4\), so \(\kappa=16/9\), and hence \(A(s)=4+\tfrac{16}{3}(s^2-1)\). In a field, with \(P_s=NZQ_s\), the balance becomes

\[
\kappa s(s^2-1)=\frac{\varepsilon_0\Omega^2E}{P_s}.
\]

I take \(P_s=20\) µC/cm², a rough value for hafnia films, and treat it as entirely due to this mode. A field of 1 MV/cm along the polarization gives \(s=1.072\), \(A=4.79\) and a share of 13.8 percent. The opposite field gives \(s=0.908\), \(A=3.06\) and 8.5 percent, in a state that is still locally stable in this model, whose uniform switching field is 2.4 MV/cm. These numbers depend on \(E/P_s\): with \(P_s=50\) µC/cm², closer to a single aligned domain, the shares are about 12 and 10 percent and the switching field is 6 MV/cm. Real hafnia films switch through domains at roughly 1 to 2 MV/cm, so in a device this reverse field may already reverse the polarization. The well is also shallow: its depth \(\kappa P_s^2/(4\varepsilon_0\Omega^2)\) is about 7 meV per HfO₂ formula unit for \(P_s=20\) µC/cm² and about 40 meV for 50 µC/cm², against a thermal energy of 26 meV at 300 K. The field shifts are therefore static mean-field estimates that ignore thermal and zero-point motion.

**The longitudinal case**

Suppose the ions oscillate along the normal of a film and no free charge follows at its faces. The ionic polarization \(P\) then produces a field \(-P/(\varepsilon_0\varepsilon_\infty)\), where \(\varepsilon_\infty\) is the electronic permittivity. This field adds a restoring force on \(Q\) and none on \(R\), so

\[
A\to A+\frac{\Omega^2}{\varepsilon_\infty}=4+\frac{64}{5}=16.8 .
\]

The polar mode now lies above the silent one. The same formula, with \(B-A=-7.8\), gives the upper hybrid 94.5 percent. The hybrids lie at 291.8 and 415.7 cm⁻¹, and the strength here is the area under \(\omega\) times the loss function \(-\mathrm{Im}(1/\varepsilon)\); without the factor \(\omega\) the upper peak has about 92 percent of the area. The 11 percent is thus a statement about the transverse response. That response also governs a capacitor with ideal electrodes at fixed voltage, because the field in the film is then imposed. Real electrodes screen incompletely. An interface layer of thickness \(t_d\) and permittivity \(\varepsilon_d\) in series with a film of thickness \(t\) leaves a field \(-P/[\varepsilon_0(\varepsilon_\infty+\varepsilon_d t/t_d)]\). For \(t=10\) nm and \(t_d/\varepsilon_d=0.1\) nm this raises \(A\) by \(64/105\) to 4.61 and the share to 13 percent, provided static charge at the interface compensates the spontaneous polarization, so that only the oscillating part of \(P\) feels this field. If \(P_s\) is not compensated, the field also acts statically against it. The double-well balance then reads \(\kappa(s^2-1)=-64/105\), which gives \(s=0.81\), \(A=A(s)+64/105=2.78\) and a share of about 8 percent, so the direction of the change depends on the static screening. The static reverse field in this uncompensated state is 1.7 MV/cm for \(P_s=20\) µC/cm² and 4.4 MV/cm for 50 µC/cm², at or above the fields at which real films switch, so such a film may break into domains and the uniform estimate then does not apply.

**How this compares with real hafnia**

The parameters are round model values, not a calculation of hafnia. Its infrared phonons lie very roughly between 100 and 700 cm⁻¹, and the permittivity of ferroelectric films is roughly 20 to 40, so the example is in a realistic range. The polar orthorhombic phase, however, has 12 atoms per primitive cell and hence 33 optical modes at zero wavevector, and films usually contain many grain orientations. More important for the percentage, a mode that has the right symmetry to mix with the polar one in the distorted crystal is also allowed a dipole of its own. Real devices therefore break the assumption of strict silence. By the estimate above, a direct dipole of one tenth of the polar one already moves the share from 11 percent to about 18 or 6 percent, depending on its sign. The numerical output below lists the main values used here.

## Values computed for the example and the checks

```
Matrix A, B, C [(100 cm^-1)^2]: 4.0 9.0 2.0
Bare modes [cm^-1]: 200.0, 300.0
Square root of 41: 6.40312
Lower, upper eigenvalue [(100 cm^-1)^2]: 3.2984, 9.7016
Lower, upper hybrid [cm^-1]: 181.6, 311.5
Lower, upper hybrid [meV]: 22.52, 38.62
Upper hybrid amplitude ratio R/Q: 2.8508
Mixing angle [degree]: 19.33
Lower, upper strength share [%]: 89.04, 10.96
Upper share from sharp absorption area [%]: 11.03
Weak-mixing estimate of upper share [%]: 16.0
Mode plasma wavenumber [cm^-1]: 800
Electronic permittivity: 5.0
Permittivity from lower, upper hybrid: 17.277, 0.723
Mode permittivity, mixed and unmixed: 18.000, 16.000
Total static permittivity, mixed: 23.000
Rise of mode permittivity by mixing [%]: 12.50
Upper share of static mode response [%]: 4.02
Ring model (unit mass, bond stiffness 1, cubic coefficient 1):
  frozen displacement 0.0: mixing element 0.0000
  frozen displacement 0.1: mixing element 0.2828
  frozen displacement 0.2: mixing element 0.5657
  polar, silent diagonal elements at 0.2: 4.0000, 2.0000
  top-mode strength share at 0.2 [%]: 93.52
Neglected effects, upper strength share:
  direct silent dipole / polar dipole (size): 0.10
  same sign, opposite sign [%]: 17.91, 5.54
  damping, window edge [cm^-1]: 20, 250
  apparent share above window edge [%]: 18.31
  assumed thermal softening [cm^-1]: 10
  share after softening [%]: 9.85
  rough spontaneous polarization [uC/cm2]: 20
  field +1.0 MV/cm: P/Ps 1.0718, A 4.793 (100 cm^-1)^2, share 13.76 %
  field -1.0 MV/cm: P/Ps 0.9080, A 3.064 (100 cm^-1)^2, share 8.54 %
Longitudinal geometry (weight in the loss function):
  stiffened polar element [(100 cm^-1)^2]: 16.80
  lower, upper hybrid [cm^-1]: 291.8, 415.7
  lower, upper share [%]: 5.51, 94.49
```
